**Poisson layer removal and the broadening of a sputter depth profile**

The program tests the result that random removal of top atoms at one common rate gives a Poisson distribution of removed layers, with depth spread $\sqrt{dz}$ for layer spacing $d$ and mean eroded depth $z$. It asserts that populations propagated from the rate equations agree with the Poisson law, and that an interface under $N$ layers has mean dose $N$ and variance $N$. The computed 16–84% widths are compared with the large-$N$ estimate $2\sqrt N-1/(3\sqrt N)$ layers; they are 2.48, 4.99 and 10.00 nm at depths of 6.25, 25 and 100 nm. Simulations assert that paired removal from neighbouring columns leaves the variance unchanged, while pairs from one column double it. Further assertions cover the mean wait under four covering atoms, the variances due to electron escape depth and ion mixing, and the saturation caused by height-dependent removal. A lattice simulation shows that downhill hopping reduces the variance at 100 layers from about 100 to about 5 layers squared. The mixing depth, height dependence and hopping frequency are illustrative inputs, not predictions for a particular metal.

## Program and output

```python
"""
Result under test: when the top atom of every column is removed at one common
random rate, without surface diffusion, the number n of layers removed from a
column is Poisson distributed with mean mu. The depth spread is sqrt(d*z), and
an interface below N layers is broadened in dose by sqrt(N) layers.

Symbols: mu = mean number of layers removed (dose), d = layer spacing,
z = mu*d = mean eroded depth, N = number of film layers above an interface,
q = electron attenuation per layer, beta = extra removal rate per layer of height.
Widths called "2 sigma" are twice a standard deviation.
"""
import numpy as np
from scipy.constants import e as elementary_charge
from scipy.integrate import quad, simpson, solve_ivp
from scipy.linalg import expm
from scipy.stats import norm, poisson

rng = np.random.default_rng(12345)

# Round model inputs, in the rough regime of Auger profiling of a metal film
ion_energy_eV = 1000.0
current_uA_cm2 = 10.0
atoms_per_ion = 2.0
atoms_per_nm2 = 15.0
spacing_nm = 0.25
interface_nm = 25.0
escape_nm = 1.0
mixing_nm = 2.0
beta = 0.05

N_main = int(round(interface_nm / spacing_nm))
ions_per_nm2_s = current_uA_cm2 * 1e-6 / 1e-4 / elementary_charge * 1e-18
removal_rate = ions_per_nm2_s * atoms_per_ion / atoms_per_nm2
erosion_nm_min = removal_rate * spacing_nm * 60.0
time_to_interface = N_main / removal_rate


def rate_matrix(size):
    """Loss from each layer count and gain from the count just below it."""
    return -np.eye(size) + np.eye(size, k=-1)


# Layer populations: matrix exponential against the Poisson law
for dose in (1.0, 3.0, 100.0):
    size = int(dose + 12 * np.sqrt(dose) + 20)
    population = expm(rate_matrix(size) * dose)[:, 0]
    counts = np.arange(size)
    assert np.max(np.abs(population - poisson.pmf(counts, dose))) < 1e-10
    mean = population @ counts
    variance = population @ (counts - mean) ** 2
    assert abs(mean - dose) < 1e-6 and abs(variance - dose) < 1e-6
    if dose == 1.0:
        first_layer_left = population[0]
    if dose == 3.0:
        small_dose_population = population[:7]
surface_sigma = np.sqrt(variance)
largest_fraction = population.max()


def film_signal(layers, attenuation=0.0):
    """Film signal against dose, propagated from the rate equations alone."""
    step = 0.25
    half = int((layers + 8 * np.sqrt(layers) + 20) / (2 * step))
    dose_grid = step * np.arange(2 * half + 1)
    propagator = expm(rate_matrix(layers) * step)
    film_left = layers - np.arange(layers)
    weight = 1.0 - attenuation ** film_left
    state = np.zeros(layers)
    state[0] = 1.0
    signal = np.empty(dose_grid.size)
    for i in range(dose_grid.size):
        signal[i] = weight @ state
        state = propagator @ state
    return dose_grid, signal / signal[0]


def profile_moments(dose_grid, signal):
    """Mean and variance of minus the slope, by integration by parts."""
    mean_dose = simpson(signal, x=dose_grid)
    second = 2.0 * simpson(dose_grid * signal, x=dose_grid)
    return mean_dose, second - mean_dose ** 2


# Interface profiles: moments, slope and 16-84 percent widths
interface_rows = []
for layers in (25, N_main, 400):
    grid, signal = film_signal(layers)
    mean_dose, var_dose = profile_moments(grid, signal)
    assert abs(mean_dose - layers) < 1e-3 * layers
    assert abs(var_dose - layers) < 1e-3 * layers
    slope = np.gradient(signal, grid)
    assert np.max(np.abs(slope + poisson.pmf(layers - 1, grid))[1:-1]) < 1e-4
    late = np.interp(norm.cdf(-1), signal[::-1], grid[::-1])
    early = np.interp(norm.cdf(1), signal[::-1], grid[::-1])
    width = late - early
    expected = 2 * np.sqrt(layers) - 1 / (3 * np.sqrt(layers))
    assert abs(width - expected) < 0.02
    interface_rows.append((layers, np.sqrt(var_dose), width))
growth_exponent = (np.log(interface_rows[-1][2] / interface_rows[0][2])
                   / np.log(interface_rows[-1][0] / interface_rows[0][0]))
assert abs(growth_exponent - 0.5) < 0.005
main_sigma, main_width = interface_rows[1][1:]

# An atom exposed only after four covering atoms have all gone
wait_four = quad(lambda t: 1 - (1 - np.exp(-t)) ** 4, 0, np.inf)[0]
assert abs(wait_four - sum(1 / j for j in range(1, 5))) < 1e-7

# Two atoms per ion: from neighbouring columns, or both from one column
columns = 65536
hits = np.bincount(rng.integers(columns, size=columns * N_main // 2),
                   minlength=columns)
neighbour_pairs = hits + np.roll(hits, 1)
same_column_pairs = 2 * hits
pair_correlation = np.corrcoef(neighbour_pairs, np.roll(neighbour_pairs, 1))[0, 1]
assert abs(neighbour_pairs.var() / N_main - 1) < 0.04
assert abs(same_column_pairs.var() / N_main - 2) < 0.08
assert abs(pair_correlation - 0.5) < 0.03

# Electrons from buried layers
q = np.exp(-spacing_nm / escape_nm)
_, escape_variance = profile_moments(*film_signal(N_main, q))
assert abs(escape_variance - N_main - (q / (1 - q)) ** 2) < 0.05

# A fully mixed zone: remove one average layer, admit one fresh layer
mixed_layers = int(round(mixing_nm / spacing_nm))
film_share = [1.0]
for _ in range(600):
    film_share.append(film_share[-1] - film_share[-1] / mixed_layers)
drop = -np.diff(film_share)
position = np.arange(1, drop.size + 1)
mixing_variance = drop @ position ** 2 - (drop @ position) ** 2
assert abs(mixing_variance - mixed_layers * (mixed_layers - 1)) < 1e-6
mixed_sigma = np.sqrt(main_sigma ** 2 + mixing_variance)
crossover_nm = mixing_variance * spacing_nm

# Atoms standing proud of the mean surface are removed faster
all_counts = np.arange(201)


def height_dependent_change(dose, state):
    flow = np.maximum(0.0, 1 + beta * (dose - all_counts)) * state
    change = -flow
    change[1:] += flow[:-1]
    return change


start = np.zeros(all_counts.size)
start[0] = 1.0
solution = solve_ivp(height_dependent_change, (0, N_main), start,
                     t_eval=[10, N_main], rtol=1e-8, atol=1e-12)
for dose, state in zip(solution.t, solution.y.T):
    mean = state @ all_counts
    feedback_variance = state @ (all_counts - mean) ** 2
    saturating_law = (1 - np.exp(-2 * beta * dose)) / (2 * beta)
    assert abs(feedback_variance / saturating_law - 1) < 1e-3
feedback_sigma = np.sqrt(feedback_variance)


def lattice_variances(with_hops, side=64):
    """Random removal; optionally one downhill hop attempt per removal."""
    sites = side * side
    removed = [0] * sites
    shifts = (1, -1, side, -side)
    variances = []
    done = 0
    for target in (N_main // 4, N_main):
        events = (target - done) * sites
        removal_sites = rng.integers(sites, size=events).tolist()
        hop_sites = rng.integers(sites, size=events).tolist()
        directions = rng.integers(4, size=events).tolist()
        for site, source, direction in zip(removal_sites, hop_sites, directions):
            removed[site] += 1
            if with_hops:
                goal = (source + shifts[direction]) % sites
                if removed[goal] - removed[source] >= 2:
                    removed[source] += 1
                    removed[goal] -= 1
        variances.append(np.var(removed))
        done = target
    return variances


still = lattice_variances(False)
hopping = lattice_variances(True)
assert abs(still[0] / (N_main // 4) - 1) < 0.12
assert abs(still[1] / N_main - 1) < 0.12
assert hopping[1] < 0.25 * N_main
assert hopping[1] / hopping[0] < 2.5

two_d = 2 * spacing_nm
print("INPUTS (round values, rough regime of Auger profiling)")
print(f"argon ion energy, sets the regime only: {ion_energy_eV:.0f} eV")
print(f"ion current density: {current_uA_cm2:.1f} uA/cm2")
print(f"sputtering yield: {atoms_per_ion:.1f} atoms/ion")
print(f"atoms per layer area: {atoms_per_nm2:.1f} per nm2")
print(f"layer spacing: {spacing_nm:.2f} nm")
print(f"interface depth: {interface_nm:.1f} nm = {N_main} layers")
print("EROSION")
print(f"ion flux: {ions_per_nm2_s:.4f} per nm2 per s")
print(f"removal rate of an exposed atom: {removal_rate:.5f} per s")
print(f"erosion speed: {erosion_nm_min:.3f} nm/min")
print(f"time to mean depth of interface: {time_to_interface:.0f} s")
print("POISSON LAYERS")
print(f"original top layer left at mean removal 1 layer: {first_layer_left:.4f}")
print("exposed fractions n=0..6 at mean removal 3 layers:")
print("  " + " ".join(f"{p:.4f}" for p in small_dose_population))
print(f"surface depth sigma at interface dose: {surface_sigma:.3f} layers")
print(f"largest exposed fraction at that dose: {largest_fraction:.4f}")
print(f"mean wait under four covering atoms: {wait_four:.4f} / rate")
print("INTERFACE BROADENING (from rate equations)")
for layers, sigma, width in interface_rows:
    print(f"depth {layers * spacing_nm:.2f} nm, {layers} layers: sigma "
          f"{sigma:.3f} layers, 16-84% width {width:.3f} layers "
          f"= {width * spacing_nm:.3f} nm")
print(f"growth exponent of width with depth: {growth_exponent:.4f}")
print(f"main 2 sigma: {main_sigma * two_d:.3f} nm "
      f"= {main_sigma * two_d * 10:.2f} angstrom")
print(f"main 16-84% width: {main_width * spacing_nm:.3f} nm "
      f"= {main_width * spacing_nm * 10:.2f} angstrom")
print("TWO ATOMS PER ION (simulation)")
print(f"neighbouring columns: variance/mean {neighbour_pairs.var() / N_main:.3f}")
print(f"neighbour correlation: {pair_correlation:.3f}")
print(f"same column: variance/mean {same_column_pairs.var() / N_main:.3f}")
print(f"same column: 2 sigma {same_column_pairs.std() * two_d:.2f} nm")
print("NEGLECTED EFFECTS AT THE MAIN INTERFACE")
print(f"electron escape depth: {escape_nm:.1f} nm; attenuation/layer {q:.4f}")
print(f"2 sigma with escape depth: {np.sqrt(escape_variance) * two_d:.3f} nm")
print(f"mixed zone: {mixing_nm:.1f} nm = {mixed_layers} layers")
print(f"variance added by mixing: {mixing_variance:.2f} layers squared")
print(f"2 sigma with mixing: {mixed_sigma * two_d:.3f} nm")
print(f"depth where roughening equals mixing: {crossover_nm:.2f} nm")
print(f"height-dependent removal, beta: {beta:.3f} per layer")
print(f"2 sigma with height-dependent removal: {feedback_sigma * two_d:.3f} nm")
print("SURFACE HOPPING (one downhill attempt per removed atom)")
for label, values in (("without", still), ("with", hopping)):
    print(f"{label} hops: variance {values[0]:.2f} at {N_main // 4} layers, "
          f"{values[1]:.2f} at {N_main} layers (layers squared)")
print(f"2 sigma with hops: {np.sqrt(hopping[1]) * two_d:.3f} nm")
print("ALL CHECKS PASSED")
```

It prints:

```
INPUTS (round values, rough regime of Auger profiling)
argon ion energy, sets the regime only: 1000 eV
ion current density: 10.0 uA/cm2
sputtering yield: 2.0 atoms/ion
atoms per layer area: 15.0 per nm2
layer spacing: 0.25 nm
interface depth: 25.0 nm = 100 layers
EROSION
ion flux: 0.6242 per nm2 per s
removal rate of an exposed atom: 0.08322 per s
erosion speed: 1.248 nm/min
time to mean depth of interface: 1202 s
POISSON LAYERS
original top layer left at mean removal 1 layer: 0.3679
exposed fractions n=0..6 at mean removal 3 layers:
  0.0498 0.1494 0.2240 0.2240 0.1680 0.1008 0.0504
surface depth sigma at interface dose: 10.000 layers
largest exposed fraction at that dose: 0.0399
mean wait under four covering atoms: 2.0833 / rate
INTERFACE BROADENING (from rate equations)
depth 6.25 nm, 25 layers: sigma 5.000 layers, 16-84% width 9.935 layers = 2.484 nm
depth 25.00 nm, 100 layers: sigma 10.000 layers, 16-84% width 19.967 layers = 4.992 nm
depth 100.00 nm, 400 layers: sigma 20.000 layers, 16-84% width 39.983 layers = 9.996 nm
growth exponent of width with depth: 0.5022
main 2 sigma: 5.000 nm = 50.00 angstrom
main 16-84% width: 4.992 nm = 49.92 angstrom
TWO ATOMS PER ION (simulation)
neighbouring columns: variance/mean 1.000
neighbour correlation: 0.497
same column: variance/mean 2.004
same column: 2 sigma 7.08 nm
NEGLECTED EFFECTS AT THE MAIN INTERFACE
electron escape depth: 1.0 nm; attenuation/layer 0.7788
2 sigma with escape depth: 5.301 nm
mixed zone: 2.0 nm = 8 layers
variance added by mixing: 56.00 layers squared
2 sigma with mixing: 6.245 nm
depth where roughening equals mixing: 14.00 nm
height-dependent removal, beta: 0.050 per layer
2 sigma with height-dependent removal: 1.581 nm
SURFACE HOPPING (one downhill attempt per removed atom)
without hops: variance 25.28 at 25 layers, 100.68 at 100 layers (layers squared)
with hops: variance 3.90 at 25 layers, 5.28 at 100 layers (layers squared)
2 sigma with hops: 1.149 nm
ALL CHECKS PASSED
```
